# Piezoelectric splitting of p-like electron states in square-based InAs quantum dots

## A doublet that splits by 43 meV

A model InAs pyramid in GaAs, with a square base of 18 nm and a height of 9 nm, holds two p-like electron states at the same energy, 188.4 meV below the GaAs band edge. When the piezoelectric potential of the strained crystal is added, one state rises to −169.1 meV and the other falls to −212.6 meV. The s-like ground state moves by only 2 meV. The potential thus acts strongly on a difference between two directions, [110] and [1-10], which a square treats as equal.

**The model.** The axes $x,y,z$ lie along the cube axes, the base is a (001) plane with edges along [100] and [010], and the apex points along $+z$. The origin is at half height. The function $\chi(\mathbf r)$ is 1 in the dot and 0 outside. An electron in one band, without spin–orbit coupling, obeys

$$H_0=-\frac{\hbar^2}{2m}\nabla^2-W\chi(\mathbf r),\qquad H=H_0+U,\qquad U=-eV,$$

with $m=0.045\,m_e$ and $W=0.5$ eV. The remaining inputs are the misfit $\varepsilon_0=0.07$, the piezoelectric coefficient $e_{14}=-0.16$ C/m² everywhere, and the relative permittivity 13. All are rough values for InAs in GaAs. The direction [111] points from cation to anion, which fixes the sign of $e_{14}$.

The energies come from an expansion of $H$ in products of sine functions, with $V$ computed on a grid of step 0.8 nm. The numerical uncertainty is a few meV for the absolute levels and about 1 meV for the splitting with uniform $e_{14}$; it reaches several meV where the piezoelectric response differs between dot and matrix, as noted below; further digits serve only to compare results within the same calculation.

## Contribution 1: shape and strain, no splitting

Let $R$ be the quarter turn $(x,y,z)\to(-y,x,z)$. It leaves the pyramid unchanged, as do the mirrors $x\to-x$ and $y\to-y$; the symmetry is $C_{4v}$. Let $p_x$ be a state odd in $x$ and even in $y$. The turn carries it into a state odd in $y$ and even in $x$. This is a different state, $p_y$, and because $R$ commutes with $H_0$ it has the same energy.

Strain alone need not change this. Take uniform isotropic stiffness with Lamé constants $\lambda,\mu$, and measure strain from the GaAs lattice. Free InAs has strain $\varepsilon_0\delta_{ij}$ and no stress, so

$$\sigma_{ij}=\lambda\delta_{ij}\varepsilon_{kk}+2\mu\varepsilon_{ij}-(3\lambda+2\mu)\varepsilon_0\chi\,\delta_{ij}.$$

Try a displacement $u_i=\partial_i\psi$, which gives $\varepsilon_{ij}=\partial_i\partial_j\psi$ and $\varepsilon_{kk}=\nabla^2\psi$. Equilibrium then reads

$$0=\partial_j\sigma_{ij}=\partial_i\left[(\lambda+2\mu)\nabla^2\psi-(3\lambda+2\mu)\varepsilon_0\chi\right].$$

The bracket is constant, and it vanishes far away. With $\lambda=2\mu\nu/(1-2\nu)$, where $\nu$ is Poisson's ratio,

$$3\lambda+2\mu=\frac{2\mu(1+\nu)}{1-2\nu},\qquad \lambda+2\mu=\frac{2\mu(1-\nu)}{1-2\nu}.$$

Hence

$$\nabla^2\psi=\Lambda\chi,\qquad \Lambda=\varepsilon_0\frac{1+\nu}{1-\nu},\qquad \psi(\mathbf r)=-\frac{\Lambda}{4\pi}\int_{\rm dot}\frac{d^3r'}{|\mathbf r-\mathbf r'|}.$$

Averaging the GaAs stiffness over directions gives $\nu=0.236$, so $\Lambda=0.07\times1.236/0.764=0.113$.

The dilation $\varepsilon_{kk}=\Lambda\chi$ is uniform in the dot and zero outside. In a one-band model the band edge follows the dilation to first order, so this strain only changes the well depth, and $W$ already includes it. Shape and strain together contribute zero splitting.

## Contribution 2: the linear piezoelectric potential

### From shear to potential

The shear strains do not enter $H_0$, but in zincblende they polarize the crystal:

$$P_x=2e_{14}\varepsilon_{yz},\qquad P_y=2e_{14}\varepsilon_{xz},\qquad P_z=2e_{14}\varepsilon_{xy}.$$

With $\varepsilon_{yz}=\partial_y\partial_z\psi$ and its partners, each term of the divergence is the same third derivative:

$$\nabla\!\cdot\!\mathbf P=6e_{14}\,\partial_x\partial_y\partial_z\psi .$$

The bound charge is $-\nabla\!\cdot\!\mathbf P$. For uniform permittivity $\epsilon$, Poisson's equation becomes

$$\nabla^2V=\frac{\nabla\!\cdot\!\mathbf P}{\epsilon}=\frac{6e_{14}}{\epsilon}\,\partial_x\partial_y\partial_z\psi .$$

To invert the Laplacian, let $\mathbf D=\mathbf r-\mathbf r'=(X,Y,Z)$ and $D=|\mathbf D|$. Since $\nabla^2D=2/D$, the function

$$\Phi=-\frac{\Lambda}{8\pi}\int_{\rm dot}D\,d^3r'$$

satisfies $\nabla^2\Phi=\psi$. The solution that vanishes far away is therefore $V=(6e_{14}/\epsilon)\,\partial_x\partial_y\partial_z\Phi$. The derivatives are

$$\partial_xD=\frac XD,\qquad \partial_y\partial_xD=-\frac{XY}{D^3},\qquad \partial_z\partial_y\partial_xD=\frac{3XYZ}{D^5},$$

so that

$$V(\mathbf r)=-\frac{9e_{14}\Lambda}{4\pi\epsilon}\int_{\rm dot}\frac{XYZ}{D^5}\,d^3r'.$$

Now describe the dot as seen from $\mathbf r$, with $\mathbf r'=\mathbf r+D\mathbf n$ and $\mathbf n$ a unit vector. Then $XYZ=-D^3n_xn_yn_z$ and $d^3r'=D^2\,dD\,d\Omega$. All powers of $D$ cancel, and the radial integral is the length $\ell(\mathbf r,\mathbf n)$ of the ray that lies inside the dot:

$$\boxed{V(\mathbf r)=\frac{9e_{14}\Lambda}{4\pi\epsilon}\int d\Omega\;n_xn_yn_z\;\ell(\mathbf r,\mathbf n)}$$

The prefactor is

$$\frac{9\times(-0.16)\times0.1133}{4\pi\times13\times8.854\times10^{-12}}\ \frac{\rm V}{\rm m}=-113\ \frac{\rm mV}{\rm nm}.$$

The potential weighs the ray lengths with an octupole pattern, positive in four octants of direction and negative in the other four.

### Reading the signs

Near a base corner on the [110] side, the long rays run inward and up. Their direction has signs $(-,-,+)$, so $n_xn_yn_z>0$, and the negative prefactor makes $V$ negative. At (4.8, 4.8, −3.2) nm the grid gives −78 mV. Above the sloping edge and the upper part of the faces on the same side, the dot lies inward and down, with signs $(-,-,-)$, and $V$ is positive: +72 mV at (4.8, 3.2, 4.8) nm, outside the dot. Just outside the lower part of a face, away from the edge, it is still negative: −32 mV at (8, 3, −3) nm. The potential therefore changes sign between the low region near the base and the region higher up.

### What remains of the symmetry

Turn both the point and the ray by $R$. The pyramid is unchanged, so $\ell(R\mathbf r,R\mathbf n)=\ell(\mathbf r,\mathbf n)$, while $n_xn_yn_z$ becomes $(-n_y)(n_x)n_z$. Hence

$$V(R\mathbf r)=-V(\mathbf r).$$

At (4.8, −4.8, −3.2) nm the potential is accordingly +78 mV. The mirrors $x\to-x$ and $y\to-y$ also reverse $V$. The exchange $x\leftrightarrow y$, the exchange $x\leftrightarrow-y$ and the half turn preserve it. These three operations and the identity form $C_{2v}$. They all commute with one another, so symmetry no longer forces any orbital degeneracy.

This lowering belongs to the continuum description. The atomic lattice of zincblende has no quarter turn to begin with, so a square-based pyramid made of atoms has at most $C_{2v}$ symmetry even with $e_{14}=0$. In the one-band model used here, only the piezoelectric field carries this loss of the quarter turn.

### The two-state problem

In the doublet, $\langle p_x|U|p_x\rangle=0$, because $p_x^2$ is even in $x$ and $U$ is odd. The same holds for $p_y$. The product $p_xp_y$ is odd in both $x$ and $y$, as $U$ is, so $w=\langle p_x|U|p_y\rangle$ may differ from zero. To first order the doublet has the matrix

$$\begin{pmatrix}E_p&w\\ w&E_p\end{pmatrix},\qquad \frac{p_x\pm p_y}{\sqrt2}\ \text{ with energies }\ E_p\pm w.$$

With the signs chosen so that $p_xp_y>0$ where $xy>0$, the upper sign gives lobes along [110], the lower sign lobes along [1-10]. The splitting is

$$\Delta\equiv E_{[110]}-E_{[1\text{-}10]}=2\langle p_x|U|p_y\rangle .$$

The computed states without $V$ give $\Delta=43.4$ meV. The sign is positive: in the lower part of the dot $V<0$ on the [110] side, so $U=-eV$ repels an electron there.

Full diagonalization gives 43.5 meV, although $|U|$ exceeds 110 meV in places. Symmetry explains part of this agreement. Scale the potential to $sU$. The quarter turn carries $H_0+sU$ into $H_0-sU$ and exchanges the two p states, so $E_{[110]}(s)=E_{[1\text{-}10]}(-s)$ and

$$\Delta(-s)=-\Delta(s).$$

The second-order term is absent from the splitting, and the first correction is cubic in $s$. Second order appears instead in the mean of the two levels, which moves from −188.4 to $(-169.1-212.6)/2=-190.9$ meV. The s state has a density unchanged by $R$, so its first-order shift vanishes as well. Its 2 meV is also a higher-order effect.

## Contribution 3: the difference between top and bottom

A square base is not sufficient. Consider a box with a square base and a mirror plane at half height. Let $S$ be the quarter turn combined with $z\to-z$. It maps the box onto itself, and

$$n_xn_yn_z\to(-n_y)(n_x)(-n_z)=n_xn_yn_z,$$

so $V(S\mathbf r)=V(\mathbf r)$ and $S$ commutes with the whole of $H$. Take the p state that is even under $x\leftrightarrow y$ and odd under the half turn. The operation $S$ carries it into a state even under $x\leftrightarrow-y$, which is the other p state. The two energies are equal for any strength of $U$.

For a box of 16 × 16 × 6 nm, the potential exceeds 150 mV in places, while in the pyramid it stays below 120 mV. The computed p splitting is zero to rounding error. In first order the reason is visible directly: $U$ is odd in $z$ and the box states have even densities, so the upper and lower halves cancel. The pyramid's splitting is what survives when its electron samples the two signs of $V$ unequally.

The size of $V$ is therefore a poor guide to the splitting.

## Size and orientation

If all lengths grow by a factor $L$ at fixed shape, each $\ell$ grows by $L$, and so does $V$ at corresponding points. For a deeply confined electron, whose wave function scales with the dot, first order then gives $\Delta\propto L$. The spacing of the levels falls as $1/L^2$, so the ratio of splitting to spacing grows as $L^3$. In a well of finite depth, such as this one, the wave function leaks into the barrier; the spacing then falls more slowly with size, and the ratio grows more slowly than $L^3$. Here the s–p spacing without $V$ is 118 meV and the ratio is $43.5/118=0.37$. In dots much larger than this one, the p states mix strongly with other levels and the two-state picture fails.

Far from the dot, $\mathbf D$ is nearly constant over the dot, whose volume is $v$, and

$$V\approx-\frac{9e_{14}\Lambda v}{4\pi\epsilon}\,\frac{xyz}{r^5}.$$

This falls as $1/r^2$ along a fixed direction and vanishes on the cube axes.

Turning the base so that its edges lie along [110], with the same base length and height, changes $\Delta$ to 31.5 meV. The axes of the p states stay along [110] and [1-10], because the lattice fixes the surviving mirrors. The shape affects the amount.

## Weighing the simplifications

Each row below changes the stated inputs and keeps the pyramid and the well depth fixed. Except in the mass row, the mass is fixed too.

| Model | $\Delta$ (meV) |
|---|---|
| Isotropic stiffness, uniform $e_{14}$ | 43.5 |
| Same, mass 0.06 $m_e$ | 44.1 |
| Same, relative permittivity 15 | 37.7 |
| Cubic GaAs stiffness | 35.7 |
| Cubic InAs stiffness everywhere | 36.6 |
| Cubic GaAs, $e_{14}=-0.045$ C/m² in dot | 9.4 |

Raising the mass by a third changes little. Elastic anisotropy removes 18% of the first value with the well kept flat, and about 15% if the band edge follows the now non-uniform dilation with a deformation potential of −6 eV. By far the largest change comes from giving the dot a piezoelectric coefficient closer to that of InAs.

### Which material causes the splitting?

Since $\Delta$ is nearly linear in $V$, and $V$ is linear in $\mathbf P$, the splitting can be divided into a part $\Delta_{\rm in}$ from polarization inside the dot and a part $\Delta_{\rm out}$ from the matrix. For cubic GaAs stiffness and $e_{14}=-0.16$ C/m² everywhere, the sum is 35.67 meV. Reducing the inner coefficient multiplies the first part by $0.045/0.16=0.281$:

$$\Delta_{\rm in}+\Delta_{\rm out}=35.67,\qquad 0.281\,\Delta_{\rm in}+\Delta_{\rm out}=9.39\quad\text{(meV)}.$$

Subtraction gives $\Delta_{\rm in}=26.28/0.719=36.6$ meV and $\Delta_{\rm out}=-0.9$ meV. The division depends on how sharply the grid resolves the interface: at a step of 0.375 nm the parts are 38.5 and −2.3 meV, and the trend points to about 41 and −4 meV at zero step, with the last table row falling from 9.4 to about 7 meV. Polarization inside the dot produces the splitting in this geometry, and the matrix opposes it by about a tenth or less.

A second set of rough coefficients, −0.115 C/m² inside and −0.23 C/m² outside, can be used to judge the division. It predicts

$$\frac{0.115}{0.16}\times36.6-\frac{0.23}{0.16}\times0.9=25.0\ {\rm meV},$$

and the full calculation gives 25.0 meV. The agreement shows linearity on this grid; a step of 0.375 nm gives 24.4 meV, with a trend toward about 23 meV.

### Second-order piezoelectricity

At strains of several percent the polarization is not linear. To second order,

$$P_x=\left[e_{14}+B_{114}\eta_{xx}+B_{124}(\eta_{yy}+\eta_{zz})\right]2\eta_{yz}+4B_{156}\,\eta_{xz}\eta_{xy},$$

with cyclic partners. Here $\eta_{ij}=\varepsilon_{ij}-\varepsilon_0\chi\,\delta_{ij}$ is the strain measured from the local material's own lattice, to first order in the misfit. Rough coefficients are $B_{114}=-0.5$, $B_{124}=-4$ and $B_{156}=-0.3$ C/m². Added to the second set, they change $\Delta$ from +25.0 to −10.6 meV. The order of the two p states is reversed. The size is not converged in the grid: a step of 0.375 nm gives −13 meV, and the trend points to about −17 meV at zero step.

The dilation of the InAs relative to its own lattice suggests why. In the isotropic model it is $\Lambda-3\varepsilon_0=0.113-0.210=-0.097$, or −0.032 per axis on average. Inserting this average in the bracket gives

$$-0.115+(-0.5)(-0.032)+(-4)(-0.064)\approx+0.16\ {\rm C/m^2}.$$

Compression reverses the effective coefficient inside the dot, where the splitting arises. The estimate gives the sign but not the size: scaling $\Delta_{\rm in}$, which was found for −0.16 C/m², by $0.157/(-0.16)$ would suggest about −36 meV. The actual normal strains differ between axes and from place to place, and the average ignores this, as well as the $B_{156}$ term and the matrix.

The symmetry argument survives. The operation $S$ belongs to the point group of zincblende, and so does the half turn about $z$. Since $z\to-z$ is inversion times this half turn, the quarter turn $R$ equals an operation of the crystal times inversion. Inversion leaves strain unchanged and reverses polarization. For a strain field with $C_{4v}$ symmetry, any local relation between strain and polarization therefore still gives $V(R\mathbf r)=-V(\mathbf r)$. Nonlinearity can change the sign and size of $\Delta$, but not the axes.

### Spin–orbit coupling

Spin–orbit coupling connects $p_x$ and $p_y$ through $L_z$, whose matrix element is imaginary, while $w$ is real. For one spin direction the off-diagonal element becomes $(\Delta\mp i\Delta_{\rm so})/2$, and the total splitting is

$$\sqrt{\Delta^2+\Delta_{\rm so}^2}.$$

A Kane-type estimate uses

$$\alpha=\frac{\hbar^2E_P}{6m_e}\left[\frac1{E_g^2}-\frac1{(E_g+\Delta_0)^2}\right],\qquad \Delta_{\rm so}\approx2\alpha\frac{m(\hbar\omega)^2}{\hbar^2}.$$

The second relation treats the well as harmonic with $\hbar\omega=118$ meV. With the Kane energy $E_P=21.5$ eV, gap $E_g=1.1$ eV and valence spin–orbit gap $\Delta_0=0.38$ eV, $\Delta_{\rm so}$ is about 1.7 meV. This is an order of magnitude, since the valence-band edges are not treated separately. Even beside 10.6 meV it adds only about 0.1 meV. Each level remains a Kramers pair, so the splitting discussed here is orbital.

## The model beside real dots

Grown InAs dots are commonly flatter than this pyramid, contain some gallium and sit on a thin wetting layer. The s–p spacing of 118 meV is larger than the several tens of meV typical of such dots. Gallium reduces the misfit, and at fixed piezoelectric coefficients and well depth the linear part of $\Delta$ falls nearly in proportion; but gallium changes those inputs as well. Among the simplifications tested here, the one that matters most is a uniform, linear piezoelectric response: relaxing it moves the result from 36 meV to values between about +25 and −11 meV on this grid (the lower end moving toward −17 meV on finer grids), depending on the coefficients and on whether second order is kept. At that level the atomistic asymmetry of the interfaces, band mixing and the wetting layer, all left out here, may matter as well, and this model cannot predict which p state is lower in a given dot. A splitting of 10 meV is large beside $k_BT=0.34$ meV at 4 K, but smaller than the 26 meV at 300 K, where both levels would have comparable thermal weight.
